# Raman temperature and peak temperature of a narrow transistor hotspot

## Definitions and conventions

A transistor channel lies along the surface $z=0$ of a GaN layer of thickness $t$, with $z$ pointing into the material. Steady heat is released at this surface, uniformly along the gate width. Across the channel, in the direction $x$, the release is Gaussian with standard deviation $s$:

$$q(x)=\frac{P'}{s\sqrt{2\pi}}\,e^{-x^2/2s^2},$$

where $P'$ is the power per unit gate width. Heat flows by Fourier's law with conductivity $\kappa$, and none leaves through the top surface.

The Raman probe uses light that GaN transmits. Its combined excitation and collection response is Gaussian in $x$ with standard deviation $\sigma$, and uniform in depth over $0<z<t$. The shape of the spot along the gate width drops out because the temperature doesn't vary in that direction. A full width at half maximum (FWHM) is $2\sqrt{2\ln2}$ times the standard deviation.

Let $T$ be the temperature rise above the back face, $T_{\rm pk}$ its maximum and $T_{\rm R}$ the Raman reading. The underestimate is $D=T_{\rm pk}-T_{\rm R}$.

The reading is taken as the weighted mean of $T$. This holds if the phonon line shifts linearly with temperature, its strength and width are uniform over the sampled volume, and the spread of shifts is small compared with the linewidth.

## A counter-example

The claim to be refuted is that a correctly calibrated Raman thermometer, centred on the hotspot, reads the peak temperature. Take first the most favourable probe, one that senses only the surface, on a uniform half-space.

A line source at the surface sends its heat through half-cylinders of area $\pi r$ per unit gate width. Hence

$$-\kappa\,\pi r\,\frac{dT}{dr}=P'\quad\Rightarrow\quad T=-\frac{P'}{\pi\kappa}\ln\frac{r}{r_0},$$

where $r_0$ is fixed by the distant heat sink. For the extended heater, average this over the source position $X_h$, a Gaussian variable of standard deviation $s$. At the centre,

$$T_{\rm pk}=-\frac{P'}{\pi\kappa}\left\langle\ln\frac{|X_h|}{r_0}\right\rangle .$$

The probe adds an independent Gaussian position $X_p$ of standard deviation $\sigma$. The separation $X_p-X_h$ is Gaussian with variance $S^2=s^2+\sigma^2$. Writing a Gaussian variable as its standard deviation times a unit Gaussian $Y$ gives $\langle\ln|SY|\rangle=\ln S+\langle\ln|Y|\rangle$. The last term and $r_0$ cancel in the difference:

$$D_{\rm lat}=\frac{P'}{\pi\kappa}\ln\frac{S}{s}=\frac{P'}{2\pi\kappa}\ln\!\left(1+\frac{\sigma^2}{s^2}\right).$$

Now insert $P'=5$ W/mm, $\kappa=130$ W/(m K), a heater FWHM of 0.25 µm ($s=0.1062$ µm) and a spot FWHM of 0.70 µm ($\sigma=0.2973$ µm). Then $P'/\pi\kappa=12.24$ K, $\sigma^2/s^2=7.84$, and

$$D_{\rm lat}=12.24\ \text{K}\times\tfrac12\ln 8.84=13.3\ \text{K}.$$

The thermometer is perfectly calibrated and centred, yet it reads 13 K below the peak.

A tempting correction treats the temperature profile as a Gaussian as narrow as the heater, so that blurring multiplies the whole rise by $s/S$. This is also wrong. For the GaN-on-SiC structure treated below, the peak rise is 76.2 K and this rule predicts a surface reading of 25.6 K, whereas the heat equation gives 62.8 K. Heat conduction gives the narrow source a wide temperature skirt: 1 µm from the centre, more than nine heater standard deviations away, the surface rise is still 40.7 K.

## The correct statement

For any non-negative, normalized sampling weight $w$,

$$D=\int w(\mathbf r)\,[T_{\rm pk}-T(\mathbf r)]\,d^3r\ \ge 0,$$

because the bracket is never negative. Equality requires $T=T_{\rm pk}$ wherever $w$ is non-zero, apart from sets of zero volume. A reading therefore approximates the peak when the temperature stays close to $T_{\rm pk}$ over the whole sampled volume, in depth as well as laterally.

For the depth-averaging probe on a uniform half-space, with $S$ well below $t$,

$$D\simeq\frac{P'}{\pi\kappa}\left[\ln\frac ts-1+\frac{\gamma+\ln2}{2}+\sqrt{\frac{\pi}{2}}\frac St-\frac{S^2}{2t^2}\right],$$

where $\gamma=0.5772$ is Euler's constant.

For GaN on a substrate of thickness $H$ and conductivity $\kappa_s$, with boundary resistance $R$ and an ideal sink at the back,

$$D=\frac{P'}{\pi}\int_0^\infty dk\;e^{-s^2k^2/2}\left[G_0(k)-e^{-\sigma^2k^2/2}G_m(k)\right],$$

with $b=\kappa[kR+\tanh(kH)/\kappa_s]$ and

$$G_0=\frac{\tanh kt+b}{\kappa k(1+b\tanh kt)},\qquad
G_m=\frac{1-\operatorname{sech}kt+b\tanh kt}{\kappa k\,(kt)(1+b\tanh kt)}.$$

## Proof for the half-space

The constant $\langle\ln|Y|\rangle$ is now needed, since only the reading is averaged over depth. The Gaussian moments are

$$\langle|Y|^p\rangle=\frac{2^{p/2}}{\sqrt\pi}\,\Gamma\!\left(\frac{p+1}{2}\right).$$

Differentiating at $p=0$ gives $\langle\ln|Y|\rangle=\frac12\ln2+\frac12\psi(\frac12)$, where $\psi$ is the logarithmic derivative of $\Gamma$. With $\psi(\frac12)=-\gamma-2\ln2$,

$$\langle\ln|Y|\rangle=-\frac{\gamma+\ln2}{2},\qquad \langle\ln|X_h|\rangle=\ln s-\frac{\gamma+\ln2}{2}.$$

At lateral separation $x$ from a line source, integration by parts gives the depth average

$$\frac1t\int_0^t\ln\sqrt{x^2+z^2}\,dz
=\ln\sqrt{x^2+t^2}-\frac1t\int_0^t\frac{z^2}{x^2+z^2}\,dz.$$

Since $z^2/(x^2+z^2)=1-x^2/(x^2+z^2)$, the right side equals

$$\ln\sqrt{x^2+t^2}-1+\frac{|x|}{t}\arctan\frac{t}{|x|}.$$

For $|x|<t$, use $\ln\sqrt{x^2+t^2}=\ln t+x^2/2t^2+\dots$ and $\arctan(t/|x|)=\pi/2-|x|/t+\dots$. The average becomes

$$\ln t-1+\frac{\pi|x|}{2t}-\frac{x^2}{2t^2}+O\!\left(\frac{x^4}{t^4}\right).$$

Now average over the separation, using $\langle|x|\rangle=S\sqrt{2/\pi}$ and $\langle x^2\rangle=S^2$. Separations beyond $t$, where the expansion fails, carry exponentially small weight when $S\ll t$. Subtracting $\langle\ln|X_h|\rangle$ and multiplying by $P'/\pi\kappa$ gives the stated formula.

For $t=1.5$ µm and $S=0.316$ µm, the bracket is

$$2.648-1+0.635+0.264-0.022=2.525,$$

so $D=12.24\times2.525=30.9$ K. Direct real-space quadrature of the logarithmic field gives 30.92 K, against 30.91 K from the expansion.

If the optical spot shrinks to zero width, $S\to s$ and the bracket falls only to 2.37, so $D$ remains about 29 K. A perfect lateral focus doesn't remove the depth average.

## Proof for the layered structure

Fourier transform in $x$. Each component obeys $\hat T''=k^2\hat T$, and the surface flux is $\hat q_0=P'e^{-s^2k^2/2}$.

In the substrate the solution vanishing at the sink is a hyperbolic sine of the distance from the sink. Its ratio of top temperature to entering flux is $\tanh(kH)/(\kappa_sk)$. The boundary adds $R$, so the GaN layer sees the impedance

$$Z=R+\frac{\tanh kH}{\kappa_sk},\qquad b=\kappa kZ.$$

In GaN write

$$\hat T(z)=A\cosh k(t-z)+B\sinh k(t-z).$$

The downward flux is $-\kappa\hat T'=\kappa k[A\sinh k(t-z)+B\cosh k(t-z)]$. At $z=t$ the temperature is $A$ and the flux is $\kappa kB$, so $A=Z\kappa kB=bB$. At $z=0$,

$$\hat q_0=\kappa kB(\cosh kt+b\sinh kt).$$

The surface temperature is $\hat T(0)=B(\sinh kt+b\cosh kt)$. Dividing by $\hat q_0$, and then numerator and denominator by $\cosh kt$, gives $G_0$. The depth mean is

$$\frac1t\int_0^t\hat T\,dz=\frac{B}{kt}\left(\cosh kt-1+b\sinh kt\right),$$

which gives $G_m$ in the same way. The inverse transform at $x=0$ is $(1/\pi)\int_0^\infty dk$ for an even function, and averaging over the spot multiplies each component by $e^{-\sigma^2k^2/2}$. Subtraction gives the integral for $D$.

The maximum is indeed at the centre of the surface. Every $\hat T$ is positive, so at a given depth the cosine sum is largest at $x=0$; and $\hat T$ decreases with $z$ because the downward flux is positive. ∎

The integral also shows why $D$ is local. For small $k$, the numerator of $G_0$ tends to $kt+b$ and that of $G_m$, divided by $kt$, to $kt/2+b$. The impedance of everything below the layer cancels at leading order, leaving $G_0-G_m\to t/2\kappa$. Long-wavelength heating raises peak and reading together.

## The GaN-on-SiC numbers

Use $\kappa_s=330$ W/(m K), $H=100$ µm, $R=20$ m² K/GW and a back face at 300 K. The integrals give

- peak rise: 76.2 K, or 376.2 K absolute;
- Raman rise: 45.6 K, or 345.6 K absolute;
- underestimate: $D=30.6$ K, or 40% of the peak rise.

An independent finite-volume solution gives rises of 76.20 K and 45.60 K. Introducing lateral blur first costs 13.4 K, and adding the depth average costs another 17.3 K. This division depends on the order in which the averages are introduced; their total does not.

The linear-mean assumption was tested by adding Lorentzian lines from all sampled depths and positions, with linewidth 4.0 cm⁻¹ and a downward shift of 0.015 cm⁻¹/K. Fitting one Lorentzian returned a rise of 45.59 K. The fitted line centre thus gives the mean rise, not the peak, in this case.

With all else fixed, halving the spot FWHM to 0.35 µm lowers $D$ only to 29.4 K; doubling it to 1.40 µm raises $D$ to 33.1 K. Thickening the SiC to 400 µm raises the peak rise to 82.9 K but leaves $D$ at 30.6 K. Between these two substrates the error in kelvin carries over, but the fractional error doesn't. When only the power changes, the reverse holds in this linear model: $D$ is proportional to $P'$, and the fraction stays the same.

The consequence can be large. Suppose lifetime follows an Arrhenius law in the true peak temperature, with an illustrative activation energy of 1.8 eV. Using the Raman temperature instead overestimates lifetime by

$$\exp\!\left[\frac{1.8\ \text{eV}}{k_B}\left(\frac1{345.6\ \text{K}}-\frac1{376.2\ \text{K}}\right)\right]\approx140.$$

If the law was itself calibrated with similarly averaged temperatures, at similar power, much of this error can cancel.

## Comparison with a real device

The parameters are rough typical values for a GaN-on-SiC radio-frequency transistor, although a 300 K back face is cool for service. One influential assumption is that all power enters the narrow hotspot. If the heater FWHM is 2.00 µm instead, $D$ falls to 9.6 K. By linearity, an equal division between concentric narrow and broad heaters gives about 20 K. In the other direction, an opaque field plate that hides everything on the gate side of a line 0.50 µm beyond the heater centre, with the spot centred on its edge, raises $D$ to 35.9 K.

Other omissions have these sizes:

- **Conductivity.** Letting it fall as $T^{-1.4}$ in GaN and $T^{-1.3}$ in SiC, with the quoted values holding at 350 K, gives $D=31.3$ K. The peak rise drops to 72.9 K; the SiC is cooler than 350 K and so conducts better than the constant value assumed.
- **Gate width.** At the middle of a 100 µm wide gate the peak rise is 73.4 K, while $D$ stays at 30.6 K.
- **Stress.** Hot GaN clamped by cooler surroundings is compressed, which raises the phonon frequency and imitates cooling. A rough estimate that clamps the layer biaxially to the SiC beneath it (modulus 450 GPa, expansion $5.6\times10^{-6}$ /K, shift 3 cm⁻¹/GPa) gives about 60 MPa and a further low reading of order 10 K. This is on the high side: for a long, narrow heater under a free surface the stress acts mainly along the gate width, which shifts the line less, and the low reading may then be only a few kelvin.
- **Phonon transport.** A grey-phonon estimate gives a mean free path of 30 nm and an extra hotspot rise of a few kelvin, depending on how deep the heat is released. The extra rise scales roughly as peak flux times free path divided by conductivity. Much of the conduction in GaN is carried by phonons with free paths of hundreds of nanometres, longer than $s$, so the grey figure is a low estimate; the true extra rise at the hotspot can be comparable to $D$ itself and would add to it.

The model also leaves out pulsed operation, electron–phonon nonequilibrium and heat flow in the metal. Its 31 K is thus an estimate for a stated heater, probe and layer structure, not a universal correction to Raman data. The program and its output give the remaining values.

## Computed values

```
Power per gate width: 5.00 W/mm
Heater FWHM: 0.25 um
Heater standard deviation s: 0.1062 um
Optical spot FWHM: 0.70 um
Optical standard deviation sigma: 0.2973 um
GaN thickness: 1.50 um
SiC thickness: 100 um
GaN conductivity at 350 K: 130 W/(m K)
SiC conductivity at 350 K: 330 W/(m K)
Boundary resistance: 20 m2 K/GW
Back-face temperature: 300 K
P/(pi kappa) in GaN: 12.24 K
Half-space lateral underestimate: 13.34 K
Half-space total, closed form: 30.91 K
Half-space total, quadrature: 30.92 K
Layered peak rise: 76.21 K
Layered surface-only reading rise: 62.84 K
Layered Raman reading rise: 45.58 K
Layered total underestimate D: 30.64 K
Lateral share of D: 13.37 K
Depth share of D: 17.26 K
D as fraction of peak rise: 40.2 %
Peak temperature: 376.2 K
Raman temperature: 345.6 K
Naive diluted surface reading rise: 25.63 K
Surface rise 1 um from centre: 40.70 K
Finite-volume peak rise: 76.20 K
Finite-volume Raman rise: 45.60 K
Single-line fit to mixed spectrum, rise: 45.59 K
D with spot FWHM 0.35 um: 29.41 K
D with spot FWHM 1.40 um: 33.06 K
D with heater FWHM 2.00 um: 9.57 K
Peak rise with 400 um SiC: 82.87 K
D with 400 um SiC: 30.64 K
Peak rise with 100 um gate width: 73.37 K
D with 100 um gate width: 30.64 K
Field-plate overhang: 0.50 um
D with hotspot under field plate: 35.88 K
Peak rise with kappa(T): 72.85 K
D with kappa(T): 31.30 K
GaN conductivity exponent: 1.4 (power of 1/T)
SiC conductivity exponent: 1.3 (power of 1/T)
Raman shift per kelvin, magnitude: 0.015 cm^-1/K
Raman linewidth: 4.0 cm^-1
SiC-top rise below hotspot: 21.01 K
Clamped-stress estimate: 62 MPa
Extra low reading from stress, scale: 12 K
Beam-width growth across GaN: 4.4 %
Grey phonon mean free path: 30 nm
Peak heater flux: 1.88 MW/cm2
Quasi-ballistic extra rise, scale: 6 K
Activation energy for lifetime: 1.8 eV
Lifetime overestimate factor: 137 (no unit)
```
